# Minimizing the residual kinetic energy of a norm-conserving pseudo wave function: a numerical check

```python
"""Norm-conserving pseudo wave function of least residual kinetic energy.

Result under test: with continuity at r_c removed by an SVD, the residual
kinetic energy  E = E00 + 2 g.x + x.A.x  (kinetic energy above wavevector Q)
is minimized on the norm sphere |x| = R by x = -(A - lam)^(-1) g, where lam
is the root of |x(lam)| = R below the lowest eigenvalue of A.
Reference: hydrogen states phi = amp r^l exp(-kappa r), kappa = 1/(l+1).
Inside r_c: phi = sum_i c_i j_l(k_i r), k_i = 2 i / r_c.
Hartree atomic units throughout.
"""
from math import comb, factorial, perm
import mpmath as mp
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import spherical_jn

rng = np.random.default_rng(7)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(24)


def gauss(a, b, panels):
    """Composite Gauss-Legendre points and weights on [a, b]."""
    edges = np.linspace(a, b, panels + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return (mid + half * NODES).ravel(), (half * WEIGHTS).ravel()


def bessel_derivative(l, order, x):
    """Derivative of given order of the spherical Bessel function j_l."""
    if order == 0:
        return spherical_jn(l, x)
    lower = l * bessel_derivative(l - 1, order - 1, x) if l else 0.0
    upper = (l + 1) * bessel_derivative(l + 1, order - 1, x)
    return (lower - upper) / (2 * l + 1)


def matching_rows(l, k, rc, count):
    """Scaled derivatives rc^m/m! d^m/dr^m of j_l(k r) at rc."""
    return np.array([(k * rc)**m * bessel_derivative(l, m, k * rc)
                     / factorial(m) for m in range(count)])


class PseudoProblem:
    """Quadratic problem left after the continuity constraints are removed."""

    def __init__(self, l, rc, n_basis, n_match):
        self.l, self.rc = l, rc
        self.kappa = 1.0 / (l + 1)
        self.amp = (2 * self.kappa)**(l + 1.5) / np.sqrt(factorial(2*l + 2))
        self.k = 2.0 * np.arange(1, n_basis + 1) / rc
        self.r, self.w = gauss(0, rc, 40)
        r, w = self.r, self.w
        raw = spherical_jn(l, np.outer(self.k, r))
        slope = self.k[:, None] * spherical_jn(l, np.outer(self.k, r), True)
        self.overlap_eigs, vec = eigh((raw * w * r**2) @ raw.T)
        ortho = vec / np.sqrt(self.overlap_eigs)
        target = np.array([self.reference_derivative(m) * rc**m
                           / factorial(m) for m in range(n_match)])
        c_matrix = matching_rows(l, self.k, rc, n_match) @ ortho
        left, self.singular, right = np.linalg.svd(c_matrix)
        assert self.singular[-1] > 1e-10 * self.singular[0]
        z0 = right[:n_match].T @ ((left.T @ target) / self.singular)
        self.coef = ortho @ np.column_stack([z0, right[n_match:].T])
        self.norm_in = np.sum(w * r**2 * self.reference(r)**2)
        self.norm_z0 = z0 @ z0
        self.radius2 = self.norm_in - self.norm_z0
        self.inner = raw.T @ self.coef
        d_inner = slope.T @ self.coef
        ang = l * (l + 1)
        self.kinetic = 0.5 * ((d_inner.T * w * r**2) @ d_inner
                              + ang * (self.inner.T * w) @ self.inner)
        s, ws = gauss(rc, 45 / self.kappa, 60)
        phi = self.reference(s)
        dphi = phi * (l / s - self.kappa)
        self.kinetic[0, 0] += 0.5 * np.sum(ws * (dphi**2*s**2 + ang*phi**2))

    def reference(self, r):
        return self.amp * r**self.l * np.exp(-self.kappa * r)

    def reference_derivative(self, m):
        l, rc, kap = self.l, self.rc, self.kappa
        return self.amp * np.exp(-kap * rc) * sum(
            comb(m, j) * perm(l, j) * rc**(l - j) * (-kap)**(m - j)
            for j in range(min(m, l) + 1))

    def tail_transform(self, q):
        """Closed form of int_rc^inf j_l(q r) phi r^2 dr for l = 0 and 1."""
        a, s = self.rc, self.kappa - 1j * q
        first = np.exp(-s * a) * (a / s + 1 / s**2)
        if self.l == 0:
            return self.amp * first.imag / q
        second = np.exp(-s * a) * (a**2 / s + 2 * a / s**2 + 2 / s**3)
        return self.amp * (first.imag / q**2 - second.real / q)

    def band(self, qa, qb):
        """Kinetic-energy matrix of the wavevectors between qa and qb."""
        q, wq = gauss(qa, qb, int(np.ceil((qb - qa) * self.rc / 4)) + 6)
        kernel = spherical_jn(self.l, np.outer(q, self.r))
        f = kernel @ ((self.w * self.r**2)[:, None] * self.inner)
        f[:, 0] += self.tail_transform(q)
        return (f.T * (wq * q**4 / np.pi)) @ f

    def residual(self, q_cut):
        return self.kinetic - self.band(0, q_cut)


def sphere_minimum(a_mat, g, radius):
    """Global minimum of 2 g.x + x.A.x on |x| = radius; returns lam, x."""
    e, vec = eigh(a_mat)
    gt = vec.T @ g
    low = e - e[0] < 1e-12 * np.max(np.abs(e))
    g_low, g_all = np.linalg.norm(gt[low]), np.linalg.norm(gt)
    y = np.zeros(len(e))
    keep = np.ones(len(e), bool)
    if g_low <= 1e-14 * g_all:
        keep = ~low
        y[keep] = -gt[keep] / (e[keep] - e[0])
        missing = radius**2 - y @ y
        if missing >= 0:
            y[0] = np.sqrt(missing)
            return e[0], vec @ y
        y[:] = 0
        g_low = 0.0

    def secular(lam):
        return 1/np.linalg.norm(gt[keep] / (e[keep] - lam)) - 1/radius
    lam = brentq(secular, e[0] - 1.0001 * g_all / radius,
                 e[0] - 0.9999 * g_low / radius, xtol=1e-15, rtol=1e-14)
    y[keep] = -gt[keep] / (e[keep] - lam)
    return lam, vec @ y


def energy(m, x):
    full = np.concatenate([[1.0], x])
    return full @ m @ full


def optimum(problem, q_cut):
    m = problem.residual(q_cut)
    lam, x = sphere_minimum(m[1:, 1:], m[1:, 0], np.sqrt(problem.radius2))
    return m, lam, x, energy(m, x)


# ---- main case: hydrogen 1s
RC, QC, NB, NM = 1.2, 8.0, 8, 4
p = PseudoProblem(0, RC, NB, NM)
assert p.radius2 > 0
m, lam, x, e_min = optimum(p, QC)
a_mat, g, radius = m[1:, 1:], m[1:, 0], np.sqrt(p.radius2)
e, vec = eigh(a_mat)
gt, y = vec.T @ g, vec.T @ x
c = p.coef @ np.concatenate([[1.0], x])
phi_in = spherical_jn(0, np.outer(p.r, p.k)) @ c
norm_ps = np.sum(p.w * p.r**2 * phi_in**2)
assert abs(norm_ps - p.norm_in) < 1e-9
assert lam < e[0]
print(f"core radius {RC} bohr, Q {QC} 1/bohr, cutoff {QC**2/2:.1f} hartree")
print(f"basis functions {NB}, continuity conditions {NM}")
print(f"smallest overlap eigenvalue / largest: "
      f"{p.overlap_eigs[0]/p.overlap_eigs[-1]:.3e}")
print("singular values of C:", np.array2string(p.singular, precision=4))
print(f"reference norm inside r_c {p.norm_in:.6f}")
print(f"norm of minimum-norm matched function {p.norm_z0:.6f}")
print(f"sphere radius squared R^2 {p.radius2:.6f}, R {radius:.6f}")
print(f"E00 {m[0, 0]:.6f} hartree")
for i in range(len(e)):
    print(f"n={i+1}: e_n {e[i]:.6e} hartree, g_n {gt[i]:+.6e} hartree, "
          f"y_n {y[i]:+.6f}")
print(f"bracket for lambda: {e[0]-np.linalg.norm(g)/radius:.6e} to "
      f"{e[0]-abs(gt[0])/radius:.6e} hartree")
print(f"multiplier lambda {lam:.8e} hartree")
ev = physical_constants["Hartree energy in eV"][0]
print(f"minimum residual energy {e_min:.6e} hartree = "
      f"{1000*e_min*ev:.4f} meV")

# Equal logarithmic derivatives make the continuity conditions dependent.
k_equal = (np.arange(1, NB + 1) - 0.5) * np.pi / RC
rank_equal = np.linalg.matrix_rank(matching_rows(0, k_equal, RC, NM), 1e-9)
assert rank_equal == 2
print(f"rank of C for equal logarithmic derivatives: {rank_equal} of {NM}")

# Closed-form tail transform against quadrature.
rt, wt = gauss(RC, 45, 60)
tail_quad = np.sum(wt * rt**2 * p.reference(rt) * spherical_jn(0, 3.0*rt))
assert abs(tail_quad - p.tail_transform(np.array([3.0]))[0]) < 1e-12

# Direct integration of the kinetic energy above Q.
parts = [energy(p.band(a, b), x) for a, b in
         ((QC, 75), (75, 150), (150, 300))]
assert abs(sum(parts) - e_min) < 1e-9 + 1e-6 * e_min
print(f"residual energy by direct q integration {sum(parts):.6e} hartree")

# Decay law at large q, with 50 digits because the amplitudes are tiny.
# Here u = r phi is sum_i (c_i/k_i) sin(k_i r) inside and 2 r exp(-r) outside.
mp.mp.dps = 50
a_mp = mp.mpf(RC)
k_mp = [mp.mpf(2 * i) / a_mp for i in range(1, NB + 1)]


def inner_row(order):
    return [k**(order - 1) * mp.sin(k * a_mp + order * mp.pi / 2)
            for k in k_mp]


def outer_value(order):
    return 2 * (-1)**order * (a_mp - order) * mp.exp(-a_mp)


# The double-precision coefficients are polished to exact continuity.
c_mp = mp.matrix([mp.mpf(float(t)) for t in c])
rows = mp.matrix([inner_row(order) for order in range(NM)])
defect = mp.matrix([outer_value(order) for order in range(NM)]) - rows * c_mp
polish = rows.T * mp.lu_solve(rows * rows.T, defect)
assert max(abs(t) for t in polish) < 1e-7
c_mp = c_mp + polish
jumps = [outer_value(order) - sum(f * t for f, t in
                                  zip(inner_row(order), c_mp))
         for order in range(NM, NM + 3)]
sin_part = [t * mp.cos(k * a_mp) for t, k in zip(c_mp, k_mp)]
cos_part = [t * mp.sin(k * a_mp) / k for t, k in zip(c_mp, k_mp)]


def energy_density(q):
    """Kinetic energy per unit wavevector from closed-form sine integrals."""
    q = mp.mpf(q)
    sn, cs, s = mp.sin(q * a_mp), mp.cos(q * a_mp), mp.mpc(1, -q)
    total = 2 * mp.im(mp.exp(-s * a_mp) * (a_mp / s + 1 / s**2))
    for k, f_sin, f_cos in zip(k_mp, sin_part, cos_part):
        total += (f_sin * sn - q * f_cos * cs) / (q * q - k * k)
    return q**2 * total**2 / mp.pi


def mean_density(start):
    """Average over one oscillation period of the squared amplitude."""
    return sum(energy_density(start + j * mp.pi / (16 * a_mp))
               for j in range(16)) / 16


def band_mp(qa, qb, panels):
    q, wq = gauss(qa, qb, panels)
    return sum(float(energy_density(float(t))) * s for t, s in zip(q, wq))


old_double = np.log2(parts[1] / parts[2])
old_mp = np.log2(band_mp(75, 150, 25) / band_mp(150, 300, 50))
K_FAR = 100000
far = mean_density(K_FAR)
exponent = float(mp.log(far / mean_density(2 * K_FAR), 2)) - 1
prefactor = float(far * mp.mpf(K_FAR)**(2*NM) * 2 * mp.pi / jumps[0]**2)
assert abs(exponent - (2 * NM - 1)) < 0.01
assert abs(prefactor - 1) < 0.01
print("jumps of u derivatives 4, 5, 6 at r_c (a.u.): "
      + " ".join(f"{float(t):.5e}" for t in jumps))
print(f"decay exponent from bands 75-150 and 150-300 1/bohr: "
      f"double {old_double:.3f}, 50 digits {old_mp:.3f}")
print(f"decay exponent of energy above K={K_FAR} 1/bohr: {exponent:.5f}, "
      f"law {2*NM-1}")
print(f"density at K={K_FAR} 1/bohr over jump formula: {prefactor:.5f}")

# The tail alone has a jump and a linearly divergent kinetic energy.
q, wq = gauss(150, 300, 100)
rate = np.sum(wq * q**4 * p.tail_transform(q)**2) / np.pi / 150
rate_law = RC**2 * p.reference(RC)**2 / (2 * np.pi)
assert abs(rate / rate_law - 1) < 0.02
print(f"bare tail: energy per unit q {rate:.5f}, law {rate_law:.5f} "
      "hartree bohr")

# Exact energy difference to arbitrary other points of the sphere.
for _ in range(200):
    other = rng.normal(size=len(x))
    other *= radius / np.linalg.norm(other)
    gap = np.sum((e - lam) * (vec.T @ (other - x))**2)
    assert abs(energy(m, other) - e_min - gap) < 1e-8
    assert gap >= 0


# Independent search by BFGS on directions v, with x = R v/|v|.
def objective(v):
    size = np.linalg.norm(v)
    unit = v / size
    point = radius * unit
    grad = 2 * (a_mat @ point + g)
    return energy(m, point), radius/size * (grad - unit * (unit @ grad))


searched = min(minimize(objective, rng.normal(size=len(x)), jac=True,
                        method="BFGS", options={"gtol": 1e-10}).fun
               for _ in range(20))
assert abs(searched - e_min) < 1e-8
print(f"best of 20 BFGS searches {searched:.6e} hartree")

# All stationary points from a linear eigenproblem of twice the dimension.
double = np.block([[a_mat, -np.eye(len(x))],
                   [-np.outer(g, g) / radius**2, a_mat]])
roots = np.linalg.eigvals(double)
real = np.sort(roots[np.abs(roots.imag) < 1e-9].real)
assert abs(real[0] - lam) < 1e-7
points = [-np.linalg.solve(a_mat - t*np.eye(len(x)), g) for t in real]
levels = [energy(m, pt) for pt in points]
for i in range(1, len(real)):
    law = 0.5 * (real[i]-real[0]) * np.sum((points[i]-points[0])**2)
    assert abs(levels[i] - levels[0] - law) < 1e-6 * (1 + abs(levels[i]))
print(f"real stationary points {len(real)}; lambda from doubled "
      f"eigenproblem {real[0]:.8e} hartree")
print(f"next stationary point: lambda {real[1]:.6e}, "
      f"energy {levels[1]:.6e} hartree")

# The multiplier is the derivative of the minimum with respect to the norm.
step = 1e-3 * p.radius2
ends = [energy(m, sphere_minimum(a_mat, g, np.sqrt(p.radius2 + s))[1])
        for s in (-step, step)]
sensitivity = (ends[1] - ends[0]) / (2 * step)
assert np.isclose(sensitivity, lam, rtol=1e-3, atol=1e-7)
print(f"finite-difference dE_min/dR^2 {sensitivity:.6e} hartree")

x_free = -np.linalg.solve(a_mat, g)
e_free = energy(m, x_free)
assert e_free <= e_min + 1e-12
print(f"without norm conservation: energy {e_free:.6e} hartree, "
      f"inner norm {p.norm_z0 + x_free @ x_free:.6f}")

# Hard case: no force along the lowest eigenvector.
e_model, g_model = np.diag([1.0, 2.0, 3.0]), np.array([0.0, 0.3, 0.4])
lam_hard, x_hard = sphere_minimum(e_model, g_model, 1.0)
th, ph = np.meshgrid(np.linspace(0, np.pi, 801), np.linspace(0, 2*np.pi, 1601))
pts = np.array([np.cos(th), np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph)])
scan = np.min(2 * np.tensordot(g_model, pts, 1)
              + np.tensordot(np.diag(e_model), pts**2, 1))
e_hard = 2 * g_model @ x_hard + x_hard @ e_model @ x_hard
assert -1e-12 < scan - e_hard < 1e-4
print(f"hard-case model e=(1,2,3), g=(0,0.3,0.4), R=1: lambda "
      f"{lam_hard:.4f}, energy {e_hard:.5f}, scan {scan:.5f}")
print("hard-case minimizer (first sign free):",
      np.array2string(x_hard, precision=5))

# Dependence on the cutoff and on the number of basis functions.
scan_q = []
for q_cut in (5.0, 6.0, 7.0, 8.0, 9.0, 10.0):
    value = optimum(p, q_cut)[3]
    scan_q.append(value)
    print(f"optimized at Q={q_cut:.0f} 1/bohr: {value:.4e} hartree")
assert np.all(np.diff(scan_q) < 0)
feasible = []
for n in (6, 7, 8, 9, 10):
    trial = PseudoProblem(0, RC, n, NM)
    if trial.radius2 < 0:
        print(f"N={n}: no solution, R^2 = {trial.radius2:.5f}")
        continue
    feasible.append(optimum(trial, QC)[3])
    print(f"N={n} at Q={QC:.0f} 1/bohr: {feasible[-1]:.4e} hartree")
# Rounding is amplified by the nearly dependent functions of large bases.
assert len(feasible) > 1 and np.all(np.diff(feasible) < 1e-9)
e_ref = quad(lambda t: 16/np.pi * t**4 / (1 + t*t)**4, QC, np.inf)[0]
print(f"residual energy of the true 1s function {e_ref:.4e} hartree")

# Pseudopotential by inversion.
EPS = -0.5
assert np.all(phi_in > 0)


def v_ps(r):
    basis = spherical_jn(0, np.multiply.outer(r, p.k))
    return EPS - 0.5 * (basis @ (c * p.k**2)) / (basis @ c)


assert abs(v_ps(RC) + 1 / RC) < 1e-7
print(f"at r=0: pseudo phi {c.sum():.5f}, true phi {p.amp:.5f} bohr^-3/2; "
      f"V_ps {v_ps(0.0):.5f} hartree")
print(f"at r_c: V_ps {v_ps(RC):.6f}, Coulomb {-1/RC:.6f} hartree")


# Logarithmic derivatives u'/u at r_c from outward integration.
def log_derivative(en, potential, start_slope):
    r0 = 1e-5
    u0 = [r0 + start_slope * r0**2, 1 + 2 * start_slope * r0]
    sol = solve_ivp(lambda r, u: [u[1], 2 * (potential(r) - en) * u[0]],
                    (r0, RC), u0, method="DOP853", rtol=1e-11, atol=1e-14)
    return sol.y[1, -1] / sol.y[0, -1]


cases = {"pseudo": (v_ps, 0.0), "Coulomb": (lambda r: -1 / r, -1.0)}
slope_law = -2 * p.norm_in / (RC * p.reference(RC))**2
print(f"norm formula for d(u'/u)/dE {slope_law:.6f} 1/(bohr hartree)")
for name, (pot, s0) in cases.items():
    vals = [log_derivative(EPS + d, pot, s0) for d in (-0.1, 0, 0.1)]
    fine = [log_derivative(EPS + d, pot, s0) for d in (-1e-3, 1e-3)]
    slope = (fine[1] - fine[0]) / 2e-3
    assert abs(vals[1] - (1 / RC - 1)) < 1e-6
    assert abs(slope - slope_law) < 1e-4
    print(f"{name}: u'/u at E=-0.6,-0.5,-0.4: {vals[0]:.6f} {vals[1]:.6f} "
          f"{vals[2]:.6f} 1/bohr; slope {slope:.6f}")

# Energy error of a basis cut at Q: sine functions in a large sphere.
# The radius puts Q midway between two allowed wavevectors; at nearby radii
# the ratio of this error to E_r can change by about 10 percent.
n_cut = 50
box = (n_cut + 0.5) * np.pi / QC
q_box = np.arange(1, 5 * n_cut + 1) * np.pi / box
ro, wo = gauss(RC, box, 150)
r_all, w_all = np.append(p.r, ro), np.append(p.w, wo)
v_all = np.append(v_ps(p.r), -1 / ro)
sines = np.sqrt(2 / box) * np.sin(np.outer(q_box, r_all))
ham = np.diag(q_box**2 / 2) + (sines * w_all * v_all) @ sines.T
e_full = eigh(ham, eigvals_only=True)[0]
e_cut = eigh(ham[:n_cut, :n_cut], eigvals_only=True)[0]
assert abs(e_full - EPS) < 1e-6
assert abs((e_cut - e_full) / e_min - 1) < 0.3
print(f"pseudo-atom energy, large basis {e_full:.8f} hartree")
print(f"energy error of basis cut at Q {e_cut-e_full:.4e} hartree, "
      f"ratio to E_r {(e_cut-e_full)/e_min:.4f}")

# Hydrogen 2p: the same machinery for l = 1.
p1 = PseudoProblem(1, 2.0, NB, NM)
assert p1.radius2 > 0
m1, lam1, x1, e1 = optimum(p1, 5.0)
direct1 = energy(p1.band(5.0, 150), x1)
assert abs(direct1 - e1) < 1e-9 + 1e-5 * e1
print(f"2p, r_c=2 bohr, Q=5 1/bohr: lambda {lam1:.5e}, E_r {e1:.5e}, "
      f"direct {direct1:.5e} hartree")
print("no test failed")
```

Output:

```
core radius 1.2 bohr, Q 8.0 1/bohr, cutoff 32.0 hartree
basis functions 8, continuity conditions 4
smallest overlap eigenvalue / largest: 2.831e-07
singular values of C: [2.0616e+04 1.0142e+03 3.8591e+01 1.9635e+00]
reference norm inside r_c 0.430291
norm of minimum-norm matched function 0.114323
sphere radius squared R^2 0.315968, R 0.562110
E00 1.356470 hartree
n=1: e_n 5.016719e-03 hartree, g_n -2.046856e-03 hartree, y_n +0.439855
n=2: e_n 2.068509e+00 hartree, g_n -6.394064e-01 hartree, y_n +0.309169
n=3: e_n 3.596766e+01 hartree, g_n +5.302504e+00 hartree, y_n -0.147426
n=4: e_n 7.269390e+01 hartree, g_n -5.229946e+00 hartree, y_n +0.071945
bracket for lambda: -1.329333e+01 to 1.375342e-03 hartree
multiplier lambda 3.63237773e-04 hartree
minimum residual energy 5.341878e-06 hartree = 0.1454 meV
rank of C for equal logarithmic derivatives: 2 of 4
residual energy by direct q integration 5.341879e-06 hartree
jumps of u derivatives 4, 5, 6 at r_c (a.u.): 6.63524e+00 5.89681e+02 8.08665e+03
decay exponent from bands 75-150 and 150-300 1/bohr: double 7.616, 50 digits 7.616
decay exponent of energy above K=100000 1/bohr: 6.99991, law 7
density at K=100000 1/bohr over jump formula: 0.99987
bare tail: energy per unit q 0.08282, law 0.08316 hartree bohr
best of 20 BFGS searches 5.341878e-06 hartree
real stationary points 8; lambda from doubled eigenproblem 3.63237773e-04 hartree
next stationary point: lambda 9.680816e-03, energy 3.602536e-03 hartree
finite-difference dE_min/dR^2 3.632362e-04 hartree
without norm conservation: energy 2.472942e-07 hartree, inner norm 0.403255
hard-case model e=(1,2,3), g=(0,0.3,0.4), R=1: lambda 1.0000, energy 0.83000, scan 0.83000
hard-case minimizer (first sign free): [ 0.93274 -0.3     -0.2    ]
optimized at Q=5 1/bohr: 1.0630e-03 hartree
optimized at Q=6 1/bohr: 1.7808e-04 hartree
optimized at Q=7 1/bohr: 2.9116e-05 hartree
optimized at Q=8 1/bohr: 5.3419e-06 hartree
optimized at Q=9 1/bohr: 1.3552e-06 hartree
optimized at Q=10 1/bohr: 5.3899e-07 hartree
N=6 at Q=8 1/bohr: 2.8742e-04 hartree
N=7 at Q=8 1/bohr: 2.5454e-05 hartree
N=8 at Q=8 1/bohr: 5.3419e-06 hartree
N=9 at Q=8 1/bohr: 2.5071e-06 hartree
N=10 at Q=8 1/bohr: 1.7469e-06 hartree
residual energy of the true 1s function 3.1948e-03 hartree
at r=0: pseudo phi 1.57483, true phi 2.00000 bohr^-3/2; V_ps -3.73061 hartree
at r_c: V_ps -0.833333, Coulomb -0.833333 hartree
norm formula for d(u'/u)/dE -1.646936 1/(bohr hartree)
pseudo: u'/u at E=-0.6,-0.5,-0.4: -0.008952 -0.166667 -0.339143 1/bohr; slope -1.646937
Coulomb: u'/u at E=-0.6,-0.5,-0.4: -0.009033 -0.166667 -0.339249 1/bohr; slope -1.646937
pseudo-atom energy, large basis -0.50000000 hartree
energy error of basis cut at Q 5.2820e-06 hartree, ratio to E_r 0.9888
2p, r_c=2 bohr, Q=5 1/bohr: lambda 2.92015e-04, E_r 8.25279e-08, direct 8.25279e-08 hartree
no test failed
```
